# Annihilators as spherical tensors and the coupled-pair form of one-body operators: verification in Python

```python
"""Result under test, for fermions in states |j m>:
  a+_{jm} is a spherical tensor of rank j, and so is
  at_{jm} = (-1)^(j-m) a_{j,-m}, but a_{jm} itself is not.
  A one-body tensor of integer rank k is
  T^k_q = sum_{j,j'} (-1)^(2j) <j||t^k||j'> / sqrt(2k+1) [a+_j x at_j']^k_q
  where <jm|t^k_q|j'm'> = (-1)^(j-m) 3j(j k j'; -m q m') <j||t^k||j'>.
Symbols: a+ creates, a annihilates, [ x ] is Clebsch-Gordan coupling.
Names starting with t (tj, tm) hold doubled quantum numbers, so they are integers.
C^2_q is the spherical harmonic Y_2q times sqrt(4 pi/5)."""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from scipy.linalg import expm, null_space
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan, wigner_3j

TOL = 1e-10


def sign(n):
    return 1 if n % 2 == 0 else -1


def half(n):
    return Rational(n, 2)


@lru_cache(None)
def cg(tj1, tm1, tj2, tm2, tj3, tm3):
    if tm1 + tm2 != tm3 or abs(tm1) > tj1 or abs(tm2) > tj2 or abs(tm3) > tj3:
        return 0.0
    return float(clebsch_gordan(half(tj1), half(tj2), half(tj3),
                                half(tm1), half(tm2), half(tm3)))


@lru_cache(None)
def three_j(tj1, tj2, tj3, tm1, tm2, tm3):
    if tm1 + tm2 + tm3 != 0:
        return 0.0
    if abs(tm1) > tj1 or abs(tm2) > tj2 or abs(tm3) > tj3:
        return 0.0
    return float(wigner_3j(half(tj1), half(tj2), half(tj3),
                           half(tm1), half(tm2), half(tm3)))


def projections(tj):
    return list(range(tj, -tj - 1, -2))


def fock_operators(shells):
    """Creators and annihilators as matrices with anticommutation built in."""
    orbitals = [(tj, tm) for tj in shells for tm in projections(tj)]
    n = len(orbitals)
    raise_one = sparse.csr_matrix([[0.0, 0.0], [1.0, 0.0]])
    parity = sparse.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
    create = {}
    for p, orbital in enumerate(orbitals):
        op = sparse.identity(1, format="csr")
        for i in range(n):
            factor = parity if i < p else raise_one if i == p else sparse.identity(2)
            op = sparse.kron(op, factor, format="csr")
        create[orbital] = op
    destroy = {o: create[o].T.tocsr() for o in orbitals}
    return create, destroy


def tilde(ops):
    return {(tj, tm): sign((tj - tm) // 2) * ops[tj, -tm] for tj, tm in ops}


def couple(left, tj, right, tjp, k, q):
    total = 0
    for tm in projections(tj):
        for tmp in projections(tjp):
            c = cg(tj, tm, tjp, tmp, 2 * k, 2 * q)
            if c != 0.0:
                total = total + c * (left[tj, tm] @ right[tjp, tmp])
    return total


def comm(x, y):
    return x @ y - y @ x


def size(x):
    return float(abs(x).max())


# ---- one shell j = 5/2: tensor character of creators and annihilators ----
TJ = 5
j = TJ / 2
tms = projections(TJ)
dim1 = len(tms)
cr_s, an_s = fock_operators([TJ])
cr = {o: x.toarray() for o, x in cr_s.items()}
an = {o: x.toarray() for o, x in an_s.items()}
at = tilde(an)

jz1 = np.diag([tm / 2 for tm in tms])
jp1 = np.zeros((dim1, dim1))
for i in range(1, dim1):
    m = tms[i] / 2
    jp1[i - 1, i] = sqrt(j * (j + 1) - m * (m + 1))
jm1 = jp1.T


def one_body(matrix):
    return sum(matrix[p, q] * cr[TJ, tms[p]] @ an[TJ, tms[q]]
               for p in range(dim1) for q in range(dim1))


Jz, Jp, Jm = one_body(jz1), one_body(jp1), one_body(jm1)
number = one_body(np.eye(dim1))

for tm in tms:
    m = tm / 2
    for step, ladder in ((1, Jp), (-1, Jm)):
        up = sqrt(max(0.0, j * (j + 1) - m * (m + step)))
        down = sqrt(max(0.0, j * (j + 1) - m * (m - step)))
        for tensor in (cr, at):
            target = tensor.get((TJ, tm + 2 * step), 0 * number)
            assert size(comm(ladder, tensor[TJ, tm]) - up * target) < TOL
        target = an.get((TJ, tm - 2 * step), 0 * number)
        assert size(comm(ladder, an[TJ, tm]) + down * target) < TOL
    assert size(comm(Jz, cr[TJ, tm]) - m * cr[TJ, tm]) < TOL
    assert size(comm(Jz, at[TJ, tm]) - m * at[TJ, tm]) < TOL
    assert size(comm(Jz, an[TJ, tm]) + m * an[TJ, tm]) < TOL

# finite rotation about a general axis
axis_angle = (0.4, 0.9, -0.7)


def generator(x_plus, x_minus, x_z):
    ax, ay, az = axis_angle
    return ax * (x_plus + x_minus) / 2 + ay * (x_plus - x_minus) / 2j + az * x_z


U = expm(-1j * generator(Jp, Jm, Jz))
D = expm(-1j * generator(jp1, jm1, jz1))


def rotation_error(ops):
    worst = 0.0
    for col, tm in enumerate(tms):
        rotated = U @ ops[TJ, tm] @ U.conj().T
        expected = sum(D[row, col] * ops[TJ, tms[row]] for row in range(dim1))
        worst = max(worst, size(rotated - expected))
    return worst


reversed_only = {(TJ, tm): an[TJ, -tm] for tm in tms}
err_create = rotation_error(cr)
err_tilde = rotation_error(at)
err_plain = rotation_error(an)
err_reversed = rotation_error(reversed_only)
assert err_create < TOL and err_tilde < TOL
assert err_plain > 0.1 and err_reversed > 0.1

# all linear combinations of annihilators that transform with rank j
conditions = []
for big, small in ((Jz, jz1), (Jp, jp1), (Jm, jm1)):
    response = np.array([[np.trace(cr[TJ, p] @ comm(big, an[TJ, n]))
                          for n in tms] for p in tms]) / (len(number) / 2)
    conditions.append(np.kron(np.eye(dim1), response)
                      - np.kron(small.T, np.eye(dim1)))
solutions = null_space(np.vstack(conditions), rcond=1e-10)
assert solutions.shape[1] == 1
found = solutions[:, 0].reshape(dim1, dim1)
found = found / found[0, -1]
phase_matrix = np.zeros((dim1, dim1))
for row, tm in enumerate(tms):
    phase_matrix[row, tms.index(-tm)] = sign((TJ - tm) // 2)
assert size(found - phase_matrix) < TOL

# ranks zero and one, for half-integer and for integer j
pair0 = couple(cr, TJ, at, TJ, 0, 0)
assert size(pair0 + number / sqrt(TJ + 1)) < TOL
red_J = sqrt(j * (j + 1) * (2 * j + 1))
assert size(Jz + red_J / sqrt(3) * couple(cr, TJ, at, TJ, 1, 0)) < TOL
cr_i, an_i = fock_operators([2])
at_i = tilde(an_i)
number_i = sum(cr_i[o] @ an_i[o] for o in cr_i)
jz_i = sum(o[1] / 2 * cr_i[o] @ an_i[o] for o in cr_i)
assert size(couple(cr_i, 2, at_i, 2, 0, 0) - number_i / sqrt(3)) < TOL
assert size(jz_i - sqrt(6) / sqrt(3) * couple(cr_i, 2, at_i, 2, 1, 0)) < TOL

# ---- d electron: C^2_q by quadrature in states j = 3/2 and 5/2 ----
x_nodes, x_weights = np.polynomial.legendre.leggauss(12)
phi = 2 * pi * np.arange(16) / 16
weights = x_weights[:, None] * np.ones(16)[None, :] * 2 * pi / 16


def harmonic(l, m):
    a = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - a) / factorial(l + a))
    y = norm * lpmv(a, l, x_nodes)[:, None] * np.exp(1j * a * phi)[None, :]
    return y if m >= 0 else sign(a) * y.conj()


def spinor(tj, tm):
    parts = []
    for tms_spin in (1, -1):
        tml = tm - tms_spin
        c = cg(4, tml, 1, tms_spin, tj, tm)
        parts.append(c * harmonic(2, tml // 2) if c != 0.0 else 0 * weights)
    return np.array(parts)


shells = (3, 5)
K = 2
cr2, an2 = fock_operators(shells)
at2 = tilde(an2)
spinors = {o: spinor(*o) for o in cr2}
element = {}
for q in range(-K, K + 1):
    c_q = sqrt(4 * pi / 5) * harmonic(K, q)
    for bra in cr2:
        for ket in cr2:
            value = np.sum(spinors[bra].conj() * c_q * spinors[ket] * weights)
            assert abs(value.imag) < TOL
            element[bra, q, ket] = value.real

reduced = {}
for tj in shells:
    for tjp in shells:
        reduced[tj, tjp] = sum(
            sign((tj - tm) // 2) * three_j(tj, 2 * K, tjp, -tm, 2 * q, tmp)
            * element[(tj, tm), q, (tjp, tmp)]
            for tm in projections(tj) for tmp in projections(tjp)
            for q in range(-K, K + 1))

worst_pair = 0.0
worst_without_sign = 0.0
for q in range(-K, K + 1):
    for tj in shells:
        for tjp in shells:
            direct = 0
            for tm in projections(tj):
                for tmp in projections(tjp):
                    direct = direct + (element[(tj, tm), q, (tjp, tmp)]
                                       * (cr2[tj, tm] @ an2[tjp, tmp]))
            pair = (reduced[tj, tjp] / sqrt(2 * K + 1)
                    * couple(cr2, tj, at2, tjp, K, q))
            worst_pair = max(worst_pair, size(direct - sign(tj) * pair))
            worst_without_sign = max(worst_without_sign, size(direct - pair))
assert worst_pair < TOL
assert worst_without_sign > 0.1

# ---- holes: even ranks change sign, odd ranks do not ----
hole_create = at
hole_destroy = {o: x.T for o, x in at.items()}
hole_tilde = tilde(hole_destroy)
for k in range(1, TJ + 1):
    for q in range(-k, k + 1):
        electron_pair = couple(cr, TJ, at, TJ, k, q)
        hole_pair = couple(hole_create, TJ, hole_tilde, TJ, k, q)
        assert size(electron_pair + sign(k) * hole_pair) < TOL

gradient = 0.50       # eV per square angstrom
r_squared = 0.40      # square angstrom
b_field = 0.010       # eV
B = gradient * r_squared
c20 = {tm: element[(TJ, tm), 0, (TJ, tm)] for tm in tms}
field1 = np.array([[element[(TJ, p), 0, (TJ, n)] for n in tms] for p in tms])
H = one_body(B * field1 + b_field * jz1)
vacuum = np.zeros(len(number))
vacuum[0] = 1.0
full = np.zeros(len(number))
full[-1] = 1.0
assert size(number @ vacuum) < TOL and size(number @ full - 6 * full) < TOL
assert abs(full @ H @ full) < TOL
electron_energy, hole_energy = {}, {}
for tm in tms:
    m = tm / 2
    one = cr[TJ, tm] @ vacuum
    hole = at[TJ, tm] @ full
    electron_energy[tm] = one @ H @ one
    hole_energy[tm] = hole @ H @ hole
    assert size(H @ one - electron_energy[tm] * one) < TOL
    assert size(H @ hole - hole_energy[tm] * hole) < TOL
    assert size(Jz @ hole - m * hole) < TOL
    assert abs(hole_energy[tm] - (-B * c20[tm] + b_field * m)) < TOL
    assert abs(c20[tm] - (j * (j + 1) - 3 * m * m) / 35) < TOL

# ---- parentage in (5/2)^3 from reduced elements of the creator ----
n_diag, m_diag = np.diag(number), np.diag(Jz)


def multiplet(n_el, tJ):
    """States |J M> of n_el electrons, from the top M downwards."""
    J = tJ / 2
    index = np.where((abs(n_diag - n_el) < TOL) & (abs(m_diag - J) < TOL))[0]
    top = null_space(Jp[:, index], rcond=1e-10)
    assert top.shape[1] == 1
    state = np.zeros(len(number))
    state[index] = top[:, 0]
    states = {tJ: state}
    for tM in projections(tJ)[:-1]:
        M = tM / 2
        states[tM - 2] = Jm @ states[tM] / sqrt(J * (J + 1) - M * (M - 1))
    return states


parents = {tJp: multiplet(2, tJp) for tJp in (0, 4, 8)}
parent_weight = {}
for tJ in (3, 5, 9):
    child = multiplet(3, tJ)
    for tJp, parent in parents.items():
        geometry, actual = [], []
        for tM in child:
            for tm in tms:
                for tMp in parent:
                    geometry.append(sign((tJ - tM) // 2)
                                    * three_j(tJ, TJ, tJp, -tM, tm, tMp))
                    actual.append(child[tM] @ cr[TJ, tm] @ parent[tMp])
        geometry, actual = np.array(geometry), np.array(actual)
        red = geometry @ actual
        assert size(actual - red * geometry) < TOL
        parent_weight[tJ, tJp] = red ** 2 / (3 * (tJ + 1))
        removed = sum((parent[tMp] @ an[TJ, tm] @ child[tJ]) ** 2
                      for tm in tms for tMp in parent) / 3
        assert abs(removed - parent_weight[tJ, tJp]) < TOL
    assert abs(sum(parent_weight[tJ, p] for p in parents) - 1) < TOL

# ---- printed numbers ----
print("Rotation test, j=5/2, largest matrix error (dimensionless)")
print(f"  creators a+_m:               {err_create:.1e}")
print(f"  phased, reversed (-1)^(j-m) a_-m: {err_tilde:.1e}")
print(f"  plain a_m:                   {err_plain:.3f}")
print(f"  reversed a_-m without phase: {err_reversed:.3f}")
print(f"Independent rank-5/2 sets of annihilators: {solutions.shape[1]}")
print("Phases (-1)^(j-m) for m=5/2 down to -5/2:",
      [sign((TJ - tm) // 2) for tm in tms])
print("Reduced elements <j||C^2||j'> of a d electron (dimensionless)")
for tj in shells:
    for tjp in shells:
        print(f"  j={tj}/2, j'={tjp}/2: {reduced[tj, tjp]:.6f}")
print(f"Coupled-pair formula, largest error: {worst_pair:.1e}")
print(f"Same without (-1)^(2j), largest error: {worst_without_sign:.4f}")
print(f"<5/2||J||5/2> = {red_J:.6f} (units of hbar)")
print(f"Field gradient G = {gradient:.2f} eV/angstrom^2")
print(f"Mean square radius = {r_squared:.2f} angstrom^2")
print(f"Quadrupole strength B = {B:.3f} eV")
print(f"J_z coefficient b = {b_field:.3f} eV")
print("j=5/2 shell: m, <C^2_0>, one-electron E (eV), one-hole E (eV)")
for tm in tms:
    print(f"  {tm:+d}/2  {c20[tm]:+.6f}  {electron_energy[tm]:+.6f}"
          f"  {hole_energy[tm]:+.6f}")
spread = max(electron_energy.values()) - min(electron_energy.values())
hartree = physical_constants["Hartree energy in eV"][0]
print(f"One-electron spread = {spread:.6f} eV = {spread / hartree:.6f} hartree")
print("Parent weights in (5/2)^3: J, then parents J'=0, 2, 4")
for tJ in (3, 5, 9):
    print(f"  J={tJ}/2: " + "  ".join(f"{parent_weight[tJ, p]:.6f}"
                                      for p in parents))
print("no test failed")
```

Running it gives:

```
Rotation test, j=5/2, largest matrix error (dimensionless)
  creators a+_m:               6.2e-16
  phased, reversed (-1)^(j-m) a_-m: 6.8e-16
  plain a_m:                   1.192
  reversed a_-m without phase: 1.278
Independent rank-5/2 sets of annihilators: 1
Phases (-1)^(j-m) for m=5/2 down to -5/2: [1, -1, 1, -1, 1, -1]
Reduced elements <j||C^2||j'> of a d electron (dimensionless)
  j=3/2, j'=3/2: -0.894427
  j=3/2, j'=5/2: 0.585540
  j=5/2, j'=3/2: -0.585540
  j=5/2, j'=5/2: -1.171080
Coupled-pair formula, largest error: 1.4e-15
Same without (-1)^(2j), largest error: 1.1429
<5/2||J||5/2> = 7.245688 (units of hbar)
Field gradient G = 0.50 eV/angstrom^2
Mean square radius = 0.40 angstrom^2
Quadrupole strength B = 0.200 eV
J_z coefficient b = 0.010 eV
j=5/2 shell: m, <C^2_0>, one-electron E (eV), one-hole E (eV)
  +5/2  -0.285714  -0.032143  +0.082143
  +3/2  +0.057143  +0.026429  +0.003571
  +1/2  +0.228571  +0.050714  -0.040714
  -1/2  +0.228571  +0.040714  -0.050714
  -3/2  +0.057143  -0.003571  -0.026429
  -5/2  -0.285714  -0.082143  +0.032143
One-electron spread = 0.132857 eV = 0.004882 hartree
Parent weights in (5/2)^3: J, then parents J'=0, 2, 4
  J=3/2: 0.000000  0.714286  0.285714
  J=5/2: 0.222222  0.277778  0.500000
  J=9/2: 0.000000  0.214286  0.785714
no test failed
```
